# The Leslie–Gillan correction for a charged supercell

**Premises and conventions.** Units are SI. The host is a linear, local, homogeneous and isotropic dielectric of relative permittivity $\varepsilon$, and

$$k=\frac{1}{4\pi\varepsilon_0\varepsilon}.$$

Putting $k=1/\varepsilon$ turns the formulas into their Gaussian-unit form. The defect is a rigid, spherically symmetric cloud of free charge whose bounded density $\rho(r)$ vanishes beyond a radius $b$. Its charge and second moment are

$$q=\int\rho\,d^3r,\qquad Q=\int r^2\rho\,d^3r .$$

A point charge means the limit $b\to0$ at fixed $q$ and fixed shape of the cloud.

The cloud is repeated on a Bravais lattice of vectors $\mathbf R$, with one cloud per primitive cell of volume $V$. The length $L$ is defined as $V^{1/3}$ for any cell shape. The reciprocal vectors $\mathbf G$ obey $e^{i\mathbf G\cdot\mathbf R}=1$, and the Fourier transform is $\tilde f(\mathbf p)=\int f(\mathbf r)\,e^{-i\mathbf p\cdot\mathbf r}\,d^3r$. The potential of the array is required to be periodic, and that of the isolated cloud to vanish at infinity.

## Problem 1. Where the background comes from

Show that the array needs a compensating charge. With a uniform background in that role, write down the energy per cell $E_{\rm per}$ and the energy $E_{\rm iso}$ of the isolated cloud.

**Solution.** Poisson's equation reads $\nabla^2\phi=-4\pi k\rho_{\rm tot}$, where $\rho_{\rm tot}$ is the whole free charge density. Integrate it over one cell. For periodic $\phi$ the fluxes of $\nabla\phi$ through opposite faces cancel, so the cell must hold zero net charge. A uniform background achieves this:

$$\rho_{\rm tot}(\mathbf r)=\sum_{\mathbf R}\rho(|\mathbf r-\mathbf R|)-\frac qV .$$

The Fourier coefficients of this density are $\tilde\rho(\mathbf G)/V$ for $\mathbf G\ne0$ and zero for $\mathbf G=0$. Those of the potential are therefore $4\pi k\tilde\rho(\mathbf G)/(VG^2)$ for $\mathbf G\neq0$, while its mean is left undetermined. The energy $\tfrac12\int_{\rm cell}\rho_{\rm tot}\phi\,d^3r$ does not depend on that mean, because the cell is neutral. By Parseval's theorem,

$$E_{\rm per}=\frac{2\pi k}{V}\sum_{\mathbf G\ne0}\frac{|\tilde\rho(\mathbf G)|^2}{G^2}\;\ge\;0 .\tag{1}$$

Define the periodic counterpart of $1/r$, with zero cell average, by

$$\psi(\mathbf r)=\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{G^2}.\tag{2}$$

Writing out the two transforms in (1) puts the periodic energy into the same form as the Coulomb energy of a single cloud:

$$E_{\rm per}=\frac k2\iint\rho(r)\rho(r')\,\psi(\mathbf r-\mathbf r')\,d^3r\,d^3r',\qquad E_{\rm iso}=\frac k2\iint\frac{\rho(r)\rho(r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .\tag{3}$$

*On the missing term.* Omitting $\mathbf G=0$ from (1) is the same operation as adding the background. The cloud–background and background–background energies are already contained in (1).

*On the power of $\varepsilon$.* Free and bound charge together amount to $\rho_{\rm tot}/\varepsilon$, which reduces the potential by one factor of $\varepsilon$. The work of charging, $\int\phi\,\delta\rho_{\rm tot}\,d^3r$, is done on the free charge, which brings no second factor. The energy thus scales as $1/\varepsilon$.

## Problem 2. The constant in the Ewald sum

Rewrite $\psi$ as two rapidly convergent sums. Use them to evaluate the Madelung constant $\alpha$, defined by

$$-\frac{\alpha}{L}=\lim_{r\to0}\left[\psi(\mathbf r)-\frac1r\right].$$

**Solution.** For any inverse length $\eta>0$, split

$$\frac1r=\frac{\operatorname{erfc}(\eta r)}{r}+\frac{\operatorname{erf}(\eta r)}{r}.$$

The second part is the Coulomb potential of a normalised Gaussian and has the transform $4\pi e^{-p^2/4\eta^2}/p^2$. The transform of $1/r$ is $4\pi/p^2$, so that of the first part is

$$\frac{4\pi}{p^2}\left(1-e^{-p^2/4\eta^2}\right),$$

which tends to $\pi/\eta^2$ as $p\to0$.

Now sum the first part over the lattice. The resulting periodic function has this transform, taken at $\mathbf p=\mathbf G$ and divided by $V$, as its Fourier coefficients. It differs from (2) in two respects: it lacks the Gaussian term at each $\mathbf G\ne0$, and it has the mean value $\pi/(\eta^2V)$ in place of zero. Adding the former and subtracting the latter gives

$$\psi(\mathbf r)=\sum_{\mathbf R}\frac{\operatorname{erfc}(\eta|\mathbf r-\mathbf R|)}{|\mathbf r-\mathbf R|}+\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}\,e^{i\mathbf G\cdot\mathbf r}-\frac{\pi}{\eta^2V}.\tag{4}$$

The singularity at the origin sits in the term $\mathbf R=0$. Subtracting $1/r$ from that term leaves $-\operatorname{erf}(\eta r)/r$, whose limit is $-2\eta/\sqrt\pi$. Hence

$$-\frac\alpha L=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\eta R)}{R}+\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-G^2/4\eta^2}}{G^2}-\frac{2\eta}{\sqrt\pi}-\frac{\pi}{\eta^2V}.\tag{5}$$

*On the last term.* The function (2) contains no $\eta$, so the right side of (5) is independent of $\eta$. Without the last term, which enforces the zero mean, it would vary with $\eta$.

*On the cell size.* Stretch the lattice by a factor $\lambda$ and replace $\eta$ by $\eta/\lambda$. Every term on the right of (5) is divided by $\lambda$, and so is $1/L$. The number $\alpha$ therefore belongs to the shape of the lattice and is independent of its size.

## Problem 3. Subtracting two energies that both diverge

Under a rescaling of the cloud $E_{\rm iso}$ varies as $1/b$, so it has no finite limit for a point charge. Find $E_{\rm per}-E_{\rm iso}$ at finite $b$, and then let $b\to0$.

**Solution.** Apply the Laplacian to (2) and use the Poisson summation formula $V^{-1}\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}=\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)$:

$$\nabla^2\psi=-4\pi\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)+\frac{4\pi}{V}.$$

Take a ball $B$ about the origin with a radius larger than $2b$, so that it contains every difference $\mathbf r-\mathbf r'$ that contributes to (3). Since $\nabla^2r^2=6$, inside this ball

$$\psi(\mathbf r)=\sum_{\mathbf R\in B}\frac{1}{|\mathbf r-\mathbf R|}+\frac{2\pi}{3}\,\frac{r^2}{V}+w(\mathbf r),\qquad\nabla^2w=0 .$$

The definition of $\alpha$ fixes the harmonic remainder at the origin:

$$w(0)=-\frac\alpha L-\sum_{\mathbf R\in B,\ \mathbf R\ne0}\frac1R .$$

Insert this form of $\psi$ into (3). There are four kinds of contribution.

1. The term $\mathbf R=0$ gives $E_{\rm iso}$.
2. Each other lattice point gives $\tfrac12U(R)$, where $U(R)$ is the Coulomb interaction energy of two clouds whose centres are a distance $R$ apart.
3. In $|\mathbf r-\mathbf r'|^2=r^2+r'^2-2\,\mathbf r\cdot\mathbf r'$ the cross term integrates to zero by spherical symmetry, and the squares give $2qQ$. The quadratic term thus contributes $\tfrac{2\pi}{3}\,kqQ/V$.
4. The average of a harmonic function over a sphere equals its value at the centre. Applied first to $\mathbf r$ and then to $\mathbf r'$, this mean-value theorem gives $\tfrac12kq^2w(0)$.

Their sum is

$$E_{\rm per}-E_{\rm iso}=-\frac{\alpha kq^2}{2L}+\frac{2\pi}{3}\,\frac{kqQ}{V}+\frac12\sum_{\mathbf R\ne0}\left[U(R)-\frac{kq^2}{R}\right].\tag{6}$$

By the shell theorem $U(R)=kq^2/R$ for $R\ge2b$, which is why the last sum could be extended from $B$ to the whole lattice. That sum vanishes when $2b$ does not exceed the shortest lattice vector, that is, when the clouds do not overlap. As $b\to0$ the moment $Q$ vanishes as $b^2$, and the Leslie–Gillan result remains:

$$\boxed{\,E_{\rm per}-E_{\rm iso}=-\frac{\alpha kq^2}{2L}=-\frac{\alpha q^2}{8\pi\varepsilon_0\varepsilon L}\,}\tag{7}$$

*On the factor one half.* The images and the background produce the potential $-\alpha kq/L$ at the charge. This potential grows in proportion to the charge as all cells are charged together, so the work is $\int_0^q(-\alpha kq'/L)\,dq'$, half the product of the final charge and the final potential.

*On the sign.* For $\alpha>0$ the periodic energy is too low, whatever the sign of $q$. The isolated energy is recovered by adding the correction

$$E_{\rm M}=\frac{\alpha kq^2}{2L}.$$

## Problem 4. The three cubic constants by hand

Evaluate $\alpha$ for the simple cubic (sc), face-centred cubic (fcc) and body-centred cubic (bcc) lattices.

**Solution.** Write $\mathbf R=L\mathbf u$ and $\mathbf G=2\pi\mathbf v/L$. The vectors $\mathbf u$ and $\mathbf v$ then form mutually dual lattices, each of unit cell volume. Choose $\eta=\sqrt\pi/L$, which gives both sums the same Gaussian decay. The last two terms of (5) become $-2/L$ and $-1/L$, so that

$$\alpha=3-S_u-S_v,\qquad S_u=\sum_{\mathbf u\ne0}\frac{\operatorname{erfc}(\sqrt\pi\,u)}{u},\qquad S_v=\sum_{\mathbf v\ne0}\frac{e^{-\pi v^2}}{\pi v^2}.\tag{8}$$

At unit cell volume the sc points are the integer triples $(j_1,j_2,j_3)$. The fcc cube holds four points and has the edge $4^{1/3}$; its lattice consists of half that edge times the triples with an even sum. The bcc cube holds two points and has the edge $2^{1/3}$; its lattice consists of half that edge times the triples that are all even or all odd. Counting triples gives the first five shells.

| Lattice | Squared length | Values of $m$ | Points in each shell |
|---|---|---|---|
| sc | $m$ | 1, 2, 3, 4, 5 | 6, 12, 8, 6, 24 |
| fcc | $2^{1/3}m$ | 1, 2, 3, 4, 5 | 12, 6, 24, 12, 24 |
| bcc | $2^{-4/3}m$ | 3, 4, 8, 11, 12 | 8, 6, 12, 24, 8 |

The sc lattice is its own dual, and fcc and bcc are dual to each other. For an fcc array, $S_u$ therefore runs over the fcc shells and $S_v$ over the bcc shells; for a bcc array the roles are exchanged.

| Array | $S_u$ | $S_v$ | $\alpha$ |
|---|---|---|---|
| sc | 0.07653 | 0.08617 | 2.8373 |
| fcc | 0.05265 | 0.05907 | 2.8883 |
| bcc | 0.05335 | 0.05819 | 2.8885 |

Further shells leave the printed decimals of $\alpha$ unchanged.

*On the length that goes with the constant.* The energy fixes the ratio $\alpha/L$, so another choice of length changes the constant. Referred to the edge of the conventional cube, the fcc constant is $4^{1/3}\alpha$ = 4.5849 and the bcc constant is $2^{1/3}\alpha$ = 3.6392. The tabulated values go with $L=V^{1/3}$.

## Problem 5. An estimate without a lattice sum

Replace the cell by a sphere of the same volume, $V=4\pi r_s^3/3$, with the point charge at its centre and the background spread through it. Find the energy of this neutral Wigner–Seitz sphere, leaving out the self-energy of the point, and convert it into a value of $\alpha$.

**Solution.** By Gauss's law the field inside a uniform ball of charge $q$ and radius $b$ is $kqr/b^3$. Integrating inward from the surface potential $kq/b$ gives

$$\phi_b(r)=kq\,\frac{3b^2-r^2}{2b^3},\qquad r\le b .\tag{9}$$

The mean of $r^2$ over the ball is $3b^2/5$. The second moment and the self-energy, which is half the charge times the mean potential, are therefore

$$Q=\frac35\,qb^2,\qquad E_{\rm iso}=\frac35\,\frac{kq^2}{b}.\tag{10}$$

The background is such a ball, with charge $-q$ and radius $r_s$. By (9) its potential at the centre is $-3kq/(2r_s)$, and by (10) its self-energy is $3kq^2/(5r_s)$. Together,

$$E_{\rm WS}=-\frac32\frac{kq^2}{r_s}+\frac35\frac{kq^2}{r_s}=-\frac{9}{10}\frac{kq^2}{r_s}.$$

The energy is negative because the attraction between the point and its background outweighs the repulsion within the background. Equating it to $-\alpha_{\rm WS}kq^2/(2L)$, with $L=(4\pi/3)^{1/3}r_s$, gives

$$\alpha_{\rm WS}=\frac95\left(\frac{4\pi}{3}\right)^{1/3}.$$

Its value is 2.9016. This exceeds the sc constant by 2.27 %, the fcc constant by 0.461 % and the bcc constant by 0.454 %.

## Problem 6. Why the sphere errs on one side

Prove that $\alpha\le\alpha_{\rm WS}$ for every Bravais lattice.

**Solution.** The derivation of (6) allows the clouds to overlap. Apply it to uniform balls of arbitrary radius $b$.

The first step is the sign of the overlap sum. Inside a ball, (9) gives

$$\frac1r-\frac{\phi_b(r)}{kq}=\frac{(b-r)^2(2b+r)}{2b^3r}\ge0,$$

and outside it the difference is zero. Thus $\phi_b/(kq)$ nowhere exceeds $1/r$. Replacing one of two equal balls by a point charge consequently cannot lower their interaction energy, and neither can replacing the second. Hence $U(R)\le kq^2/R$, and the last sum in (6) is not positive.

The second step uses $E_{\rm per}\ge0$ from (1). Insert (10) into (6), drop the overlap sum, and use $V=4\pi r_s^3/3$:

$$0\le\frac{E_{\rm per}}{kq^2}\le\frac{3}{5b}+\frac{3b^2}{10r_s^3}-\frac{\alpha}{2L}.$$

This holds for every $b$, while $\alpha$ does not depend on $b$. The first two terms on the right have the derivative $-3/(5b^2)+3b/(5r_s^3)$, which changes from negative to positive at $b=r_s$. Their minimum is $9/(10r_s)$, so

$$\frac{\alpha}{2L}\le\frac{9}{10r_s},\qquad\text{that is,}\qquad\alpha\le\alpha_{\rm WS}.$$

*On what the bound implies.* At a given cell volume, the sphere energy is a lower bound on the point-charge energy (7). No Bravais lattice has a constant more than 0.454 % above the bcc value.

## Problem 7. The doubly positive vacancy in silicon

Model the vacancy as a point charge $q=+2e$, with $e$ the elementary charge, in a dielectric with $\varepsilon$ = 11.7, the static dielectric constant of silicon (compiled value, Ioffe Institute). The supercells are cubes built from $n\times n\times n$ conventional cubes of the diamond structure. They have $N=8n^3$ = 64, 216 and 512 sites before one atom is removed. For the edge of the conventional cube take an assumed $a$ = 0.54 nm; the energies below are those of this model.

Find $E_{\rm M}$ for each cell and compare it with the band gap of silicon, $E_g$ = 1.12 eV (compiled value, Wing 2021). Then find the smallest cell of this family in which $E_{\rm M}$ is below 0.1 eV.

**Solution.** The lattice that enters (5) is the lattice of the repeated defects. For cubic supercells it is simple cubic, although the diamond structure itself has an fcc Bravais lattice. Hence $\alpha$ = 2.8373 and $L=na$, and

$$E_{\rm M}=\frac{A}{L},\qquad A=\frac{\alpha\,(2e)^2}{8\pi\varepsilon_0\varepsilon},$$

with $A$ = 0.698 eV nm.

| $N$ | $n$ | $L$ (nm) | $E_{\rm M}$ (eV) | $E_{\rm M}/E_g$ (%) |
|---|---|---|---|---|
| 64 | 2 | 1.08 | 0.647 | 58 |
| 216 | 3 | 1.62 | 0.431 | 38 |
| 512 | 4 | 2.16 | 0.323 | 29 |

Each periodic energy lies below the isolated one by the tabulated $E_{\rm M}$. Since $L\propto N^{1/3}$, halving the error takes eight times as many sites, as the first and last rows show. To bring it below 0.1 eV, $n$ must exceed $A/a$ divided by that energy. The smallest such integer is $n$ = 13, a cell of 17576 sites.

*On reading convergence from two cells.* Between $n=3$ and $n=4$ the uncorrected energy rises by $(A/a)(\tfrac13-\tfrac14)=A/(12a)$, which is 0.108 eV. The error that remains at $n=4$ is $A/(4a)$, three times that last change.

## Problem 8. The vacancy with a finite radius, and its transition level

In the same three cells, spread the charge $+2e$ uniformly over a ball of assumed radius $b$ = 0.3 nm. Find the correction $C=E_{\rm iso}-E_{\rm per}$. Then find how far it moves the Fermi level at which the doubly positive and the neutral vacancy have equal formation energies. Model the neutral state by $\rho=0$, and hold the valence-band edge and all other contributions to the formation energies fixed.

**Solution.** The diameter $2b$ is smaller than $L$ in all three cells, so the overlap sum in (6) vanishes. With $Q$ from (10),

$$C=E_{\rm M}-E_Q,\qquad E_Q=\frac{2\pi kq^2b^2}{5L^3},\qquad\frac{E_Q}{E_{\rm M}}=\frac{4\pi}{5\alpha}\,\frac{b^2}{L^2}.$$

The finite radius reduces the correction, by 6.8 % in the smallest cell and by 1.7 % in the largest.

Let $\mu$ be the Fermi level, measured upward from the valence-band edge. Forming a defect of charge $ze$ hands $z$ electrons to a reservoir at this level, so its formation energy is $F_z(\mu)=F_z(0)+z\mu$. The two charge states have equal formation energies at

$$\mu^*=\frac{F_0(0)-F_2(0)}{2}.$$

The neutral state needs no correction, since both energies in (3) vanish for $\rho=0$. The correction raises $F_2(0)$ by $C$ and therefore shifts the level by $\Delta\mu^*=-C/2$.

| $N$ | $E_{\rm M}$ (eV) | $E_Q$ (eV) | $C$ (eV) | $\Delta\mu^*$ (eV) |
|---|---|---|---|---|
| 64 | 0.647 | 0.044 | 0.602 | -0.301 |
| 216 | 0.431 | 0.013 | 0.418 | -0.209 |
| 512 | 0.323 | 0.006 | 0.318 | -0.159 |

In all three cells the uncorrected model makes the doubly positive vacancy too stable and places its transition level too high. In the cell of 512 sites the formation energy must be raised by 0.318 eV, and the level lowered by 0.159 eV.